# Avalanche Growth Rate by Shooting, and Its Zero at Static Breakdown: verification in Python

```python
"""Dominant avalanche growth rate of a nonuniform depleted junction.

Result under test: the fluxes Jn (electrons, towards +x) and Jp (holes, towards -x)
  Jn' = (alpha - s/vn) Jn + beta Jp,   Jp' = (s/vp - beta) Jp - alpha Jn,
  Jn(0) = 0, Jp(W) = 0,
have a real mode exp(s t) that outgrows all others; its s is found by shooting
with the angle atan(Jn/Jp), and it changes sign where the static ionisation
integral equals one.
alpha, beta: electron and hole ionisation coefficients; vn, vp: drift speeds;
W: layer width; V: total junction drop.
Working units: micrometre, picosecond, volt, MV/cm.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import exp1

# Rough 4H-SiC parameters and a chosen diode geometry. The ionisation coefficients
# are for fields along the c axis; the permittivity and electron speed are basal-plane
# values. The lower electron speed along c would reduce the size of the growth rates
# in a fixed field profile, but would enlarge the space-charge change of s0.
W = 5.0                       # um
DOPING = 1e16                 # cm^-3
EPS_R = 9.7
GAP = 3.26                    # eV
VN, VP = 0.2, 0.1             # um/ps
A_N, B_N = 2.0e4, 33.0        # 1/um, MV/cm
A_P, B_P = 3.4e4, 25.0        # 1/um, MV/cm

EPS = EPS_R * const.epsilon_0
GRAD = const.e * DOPING * 1e6 / EPS * 1e-14     # MV/cm per um
INV_V = 1 / VN + 1 / VP
TRANSIT = W * INV_V                             # ps
STEPS = 400
X_HALF = np.linspace(0, W, 2 * STEPS + 1)       # includes step midpoints
X = X_HALF[::2]


def field(x, bias):
    return 0.01 * bias / W + GRAD * (W / 2 - x)


def coefficients(e_field):
    return A_N * np.exp(-B_N / e_field), A_P * np.exp(-B_P / e_field)


def final_angle(s, alpha, beta):
    """Runge-Kutta integration of atan(Jn/Jp) from 0 to W."""
    kappa, h, angle = s * INV_V, W / STEPS, 0.0

    def rate(t, a, b):
        c, d = math.cos(t), math.sin(t)
        return b * c * c + (a + b - kappa) * c * d + a * d * d

    for i in range(0, 2 * STEPS, 2):
        a1, b1 = alpha[i + 1], beta[i + 1]
        k1 = rate(angle, alpha[i], beta[i])
        k2 = rate(angle + h * k1 / 2, a1, b1)
        k3 = rate(angle + h * k2 / 2, a1, b1)
        k4 = rate(angle + h * k3, alpha[i + 2], beta[i + 2])
        angle += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return angle


def dominant_rate(alpha, beta):
    alpha, beta = list(map(float, alpha)), list(map(float, beta))
    high = (math.sqrt(max(alpha)) + math.sqrt(max(beta))) ** 2 / INV_V
    low = -1 / TRANSIT
    while final_angle(low, alpha, beta) <= math.pi / 2:
        low *= 2
    return brentq(lambda s: final_angle(s, alpha, beta) - math.pi / 2,
                  low, high, xtol=1e-14, rtol=1e-13)


def growth(bias):
    return dominant_rate(*coefficients(field(X_HALF, bias)))


def linear_shoot(s, bias):
    """Integrate the two linear flux equations from Jn=0, Jp=1; s may be complex."""
    alpha, beta = (list(map(float, c)) for c in coefficients(field(X_HALF, bias)))
    h = W / STEPS
    jn, jp = 0.0, 1.0
    out = [(jn, jp)]

    def rhs(n, p, i):
        a, b = alpha[i], beta[i]
        return (a - s / VN) * n + b * p, (s / VP - b) * p - a * n

    for i in range(0, 2 * STEPS, 2):
        n1, p1 = rhs(jn, jp, i)
        n2, p2 = rhs(jn + h * n1 / 2, jp + h * p1 / 2, i + 1)
        n3, p3 = rhs(jn + h * n2 / 2, jp + h * p2 / 2, i + 1)
        n4, p4 = rhs(jn + h * n3, jp + h * p3, i + 2)
        jn += h * (n1 + 2 * n2 + 2 * n3 + n4) / 6
        jp += h * (p1 + 2 * p2 + 2 * p3 + p4) / 6
        out.append((jn, jp))
    return np.array(out).T


def net_gain(x, bias, scale=1.0):
    """Analytic integral of alpha - beta from 0 to x for the linear field."""
    def primitive(e_field, a, b):
        z = b / e_field
        return a * (e_field * np.exp(-z) - b * exp1(z))
    e0, e1 = field(0.0, bias), field(x, bias)
    electrons = primitive(e0, A_N, scale * B_N) - primitive(e1, A_N, scale * B_N)
    holes = primitive(e0, A_P, scale * B_P) - primitive(e1, A_P, scale * B_P)
    return (electrons - holes) / GRAD


def hole_integral(bias, scale=1.0):
    end = net_gain(W, bias, scale)
    return quad(lambda x: A_P * math.exp(-scale * B_P / field(x, bias))
                * math.exp(end - net_gain(x, bias, scale)), 0, W,
                epsabs=1e-12, epsrel=1e-11)[0]


def electron_integral(bias):
    return quad(lambda x: A_N * math.exp(-B_N / field(x, bias))
                * math.exp(-net_gain(x, bias)), 0, W,
                epsabs=1e-12, epsrel=1e-11)[0]


def spectrum(bias, vn, vp, order=56):
    """All modes of the Chebyshev-collocated drift operator, fastest growth first."""
    k = np.arange(order + 1)
    t = np.cos(np.pi * k / order)
    c = np.where((k == 0) | (k == order), 2.0, 1.0) * (-1.0) ** k
    diff = t[:, None] - t[None, :]
    d = np.outer(c, 1 / c) / (diff + np.eye(order + 1))
    d -= np.diag(d.sum(axis=1))
    d *= 2 / W
    alpha, beta = coefficients(field(W * (1 + t) / 2, bias))
    a, b = np.diag(alpha), np.diag(beta)
    full = np.block([[vn * (a - d), vn * b], [vp * a, vp * (b + d)]])
    # node 0 is x=W (no hole flux), node 'order' is x=0 (no electron flux)
    keep = [i for i in range(2 * order + 2) if i not in (order, order + 1)]
    modes = np.linalg.eigvals(full[np.ix_(keep, keep)])
    return modes[np.argsort(-modes.real)]


def marched_rate(bias, cells=1000):
    """Growth rate measured by moving and multiplying carriers in time."""
    h = W / cells
    dt = h / VP
    hop = round(VN / VP)
    assert abs(hop - VN / VP) < 1e-12
    alpha, beta = coefficients(field((np.arange(cells) + 0.5) * h, bias))
    total_rate = alpha * VN + beta * VP
    factor = np.expm1(total_rate * dt) / total_rate
    wn, wp = factor * alpha * VN, factor * beta * VP
    n, p = np.zeros(cells), np.ones(cells)
    per_transit = round(TRANSIT / dt)
    for step in range(10 * per_transit):
        if step == 8 * per_transit:
            start = n.sum() + p.sum()
        born = wn * n + wp * p
        n += born
        p += born
        n[hop:] = n[:-hop].copy()
        n[:hop] = 0
        p[:-1] = p[1:].copy()
        p[-1] = 0
    return math.log((n.sum() + p.sum()) / start) / (2 * per_transit * dt)


def slope_formula(bias):
    """Derivative of the growth rate with bias from the mode and its adjoint."""
    s = growth(bias)
    jn, jp = linear_shoot(s, bias)
    e_field = field(X, bias)
    alpha, beta = coefficients(e_field)
    weight = np.exp(-net_gain(X, bias) + s * (1 / VN - 1 / VP) * X)
    d_field = 0.01 / W
    d_alpha = alpha * B_N / e_field ** 2 * d_field
    d_beta = beta * B_P / e_field ** 2 * d_field
    top = simpson(weight * (jn + jp) * (d_alpha * jn + d_beta * jp), x=X)
    return top / (INV_V * simpson(weight * jn * jp, x=X))


# Static breakdown against the sign change of the growth rate
v_static = brentq(lambda v: hole_integral(v) - 1, 900, 1400, xtol=1e-9)
v_dynamic = brentq(growth, 900, 1400, xtol=1e-8)
assert abs(v_static - v_dynamic) < 1e-4
assert abs(electron_integral(v_static) - 1) < 1e-7
assert field(W, 900) > 0

percent = [-5, -1, -0.1, 0.1, 1, 5]
rates = [growth(v_static * (1 + q / 100)) for q in percent]
assert all(np.diff(rates) > 0)
assert rates[2] < 0 < rates[3]

# Full spectrum: dominance, and invariance when the speeds are exchanged
for q in (-5, 1, 5):
    v = v_static * (1 + q / 100)
    modes = spectrum(v, VN, VP)
    s0 = growth(v)
    assert abs(modes[0] - s0) * TRANSIT < 1e-6
    assert modes[1].real < s0 - 0.1 / TRANSIT
    assert abs(spectrum(v, VP, VN)[0] - s0) * TRANSIT < 1e-6
second = spectrum(v_static, VN, VP)[1]
jn2, jp2 = linear_shoot(second, v_static)
assert abs(jp2[-1]) < 1e-5 * abs(jn2[-1])

# Direct time evolution on both sides of breakdown
marched = [marched_rate(v_static * f) for f in (0.99, 1.01)]
for found, expected in zip(marched, (rates[1], rates[4])):
    assert abs(found - expected) * TRANSIT < 5e-3
    assert found * expected > 0

# Bias derivative at breakdown and well above it
for v in (v_static, 1.05 * v_static):
    numeric = (growth(v + 0.5) - growth(v - 0.5)) / 1.0
    assert abs(slope_formula(v) / numeric - 1) < 1e-4
slope = slope_formula(v_static)

# Uniform layer: the angle equation separates and can be integrated directly
ua, ub = 0.1, 1.5
us = dominant_rate(np.full(X_HALF.size, ua), np.full(X_HALF.size, ub))
uk = ua + ub - us * INV_V
width = quad(lambda t: 1 / (ub * math.cos(t) ** 2 + uk * math.sin(t) * math.cos(t)
                            + ua * math.sin(t) ** 2), 0, math.pi / 2)[0]
assert abs(width / W - 1) < 1e-6

# Neglected effects for this diode
e_peak, e_min = field(0, v_static), field(W, v_static)
alpha0, beta0 = coefficients(e_peak)
current = 100.0                                  # A/cm^2
jn, jp = linear_shoot(0.0, v_static)
assert np.max(np.abs(jn + jp - 1)) < 1e-7
charge_slope = -current * 1e4 / (EPS * 1e6) * (jp / VP - jn / VN) * 1e-14
first = CubicSpline(X, charge_slope).antiderivative()
delta_e = first(X_HALF) - first.integrate(0, W) / W
s_charge = dominant_rate(*coefficients(field(X_HALF, v_static) + delta_e))
heating, temp_coeff = 100.0, 1e-4                # K, 1/K (rough)
v_heat = heating * temp_coeff * v_static
v_shift = brentq(lambda v: hole_integral(v, 1.05) - 1, 900, 1500) - v_static
dead = 1.5 * GAP / (e_peak * 1e8) * 1e9          # nm
diffusivity = 10.0                               # cm^2/s, rough
diff_length = diffusivity / (VP * 1e8) * 1e7     # nm
contact = 1e19                                   # cm^-3
contact_depth = EPS * e_peak * 1e8 / (const.e * contact * 1e6) * 1e9
mass = 0.2                                       # tunnelling mass / m_e, rough
tunnel = (4 * math.sqrt(2 * mass * const.m_e) * (GAP * const.e) ** 1.5
          / (3 * const.e * const.hbar * e_peak * 1e8))

print(f"Layer width: {W:.1f} um; doping: {DOPING:.1e} cm^-3")
print(f"Relative permittivity: {EPS_R}; gap: {GAP} eV")
print(f"Electron, hole speed: {VN*1e8:.1e}, {VP*1e8:.1e} cm/s")
print(f"Electron coefficient: {A_N*1e4:.1e} /cm, {B_N:.1f} MV/cm")
print(f"Hole coefficient: {A_P*1e4:.1e} /cm, {B_P:.1f} MV/cm")
print(f"Field gradient: {GRAD:.4f} MV/cm per um")
print(f"Sum of transit times: {TRANSIT:.1f} ps")
print(f"Breakdown bias, static integral: {v_static:.4f} V")
print(f"Breakdown bias, zero growth rate: {v_dynamic:.4f} V")
print(f"Difference of the two: {abs(v_static-v_dynamic):.1e} V")
print(f"Field at x=0 and x=W: {e_peak:.3f}, {e_min:.3f} MV/cm")
print(f"alpha, beta at x=0: {alpha0:.4f}, {beta0:.3f} /um")
for q, r in zip(percent, rates):
    print(f"Bias {q:+.1f}% ({v_static*(1+q/100):.1f} V): s0 = {r*1e3:+.4f} /ns")
print(f"Time march at -1%, +1%: {marched[0]*1e3:+.4f}, {marched[1]*1e3:+.4f} /ns")
print(f"Slope at breakdown: {slope*1e3:.5f} /ns per V")
print(f"Linear estimate at +1%: {slope*0.01*v_static*1e3:.4f} /ns")
print(f"Next mode at breakdown, real part: {second.real*1e3:.2f} /ns")
print(f"Next mode, angular frequency: {abs(second.imag)*1e3:.2f} rad/ns")
print(f"Uniform test: alpha={ua}, beta={ub} /um, s0={us*1e3:.4f} /ns")
print(f"Uniform test: width recovered {width:.6f} um")
print(f"Space charge test current: {current:.0f} A/cm^2")
print(f"Space charge, largest field change: {np.max(abs(delta_e))*1e3:.3f} kV/cm")
print(f"Space charge, field change at x=0: {delta_e[0]*1e3:+.3f} kV/cm")
print(f"Space charge, change of s0: {s_charge*1e3:+.4f} /ns")
print(f"Space charge, equivalent bias: {s_charge/slope:+.3f} V")
print(f"Heating: {heating:.0f} K at rough {temp_coeff:.0e} /K")
print(f"Heating, breakdown shift: {v_heat:+.1f} V")
print(f"Heating, linear estimate of s0 at the old breakdown bias: {-v_heat*slope*1e3:+.3f} /ns")
print(f"Field parameters +5%: breakdown shift {v_shift:+.1f} V")
print(f"Dead space at 1.5 gap energies: {dead:.1f} nm")
print(f"Dead space times peak beta: {dead*1e-3*beta0:.3f}")
print(f"Diffusion length D/vp at rough {diffusivity:.0f} cm^2/s: {diff_length:.1f} nm")
print(f"Diffusion length times peak beta: {diff_length*1e-3*beta0:.3f}")
print(f"Contact depletion at {contact:.0e} cm^-3: {contact_depth:.1f} nm")
print(f"Voltage in that contact: {e_peak*contact_depth*0.05:.2f} V")
print(f"Built-in voltage scale (gap/q): {GAP:.2f} V")
print(f"Tunnelling exponent for a triangular barrier at peak field, mass {mass}: {tunnel:.0f}")
print("PASS")
```

Output:

```
Layer width: 5.0 um; doping: 1.0e+16 cm^-3
Relative permittivity: 9.7; gap: 3.26 eV
Electron, hole speed: 2.0e+07, 1.0e+07 cm/s
Electron coefficient: 2.0e+08 /cm, 33.0 MV/cm
Hole coefficient: 3.4e+08 /cm, 25.0 MV/cm
Field gradient: 0.1865 MV/cm per um
Sum of transit times: 75.0 ps
Breakdown bias, static integral: 1113.1378 V
Breakdown bias, zero growth rate: 1113.1378 V
Difference of the two: 2.2e-06 V
Field at x=0 and x=W: 2.693, 1.760 MV/cm
alpha, beta at x=0: 0.0952, 3.157 /um
Bias -5.0% (1057.5 V): s0 = -72.8496 /ns
Bias -1.0% (1102.0 V): s0 = -16.7364 /ns
Bias -0.1% (1112.0 V): s0 = -1.7320 /ns
Bias +0.1% (1114.3 V): s0 = +1.7454 /ns
Bias +1.0% (1124.3 V): s0 = +18.0795 /ns
Bias +5.0% (1168.8 V): s0 = +106.2233 /ns
Time march at -1%, +1%: -16.7368, +18.0791 /ns
Slope at breakdown: 1.56193 /ns per V
Linear estimate at +1%: 17.3865 /ns
Next mode at breakdown, real part: -78.45 /ns
Next mode, angular frequency: 123.94 rad/ns
Uniform test: alpha=0.1, beta=1.5 /um, s0=121.2683 /ns
Uniform test: width recovered 5.000000 um
Space charge test current: 100 A/cm^2
Space charge, largest field change: 1.394 kV/cm
Space charge, field change at x=0: -0.848 kV/cm
Space charge, change of s0: -0.5114 /ns
Space charge, equivalent bias: -0.327 V
Heating: 100 K at rough 1e-04 /K
Heating, breakdown shift: +11.1 V
Heating, linear estimate of s0 at the old breakdown bias: -17.386 /ns
Field parameters +5%: breakdown shift +61.6 V
Dead space at 1.5 gap energies: 18.2 nm
Dead space times peak beta: 0.057
Diffusion length D/vp at rough 10 cm^2/s: 10.0 nm
Diffusion length times peak beta: 0.032
Contact depletion at 1e+19 cm^-3: 14.4 nm
Voltage in that contact: 1.94 V
Built-in voltage scale (gap/q): 3.26 V
Tunnelling exponent for a triangular barrier at peak field, mass 0.2: 67
PASS
```
